Oxide etching and redeposition in phosphoric acid containing dissolved silica

## What dimensions fix

Hot phosphoric acid removes silicon nitride quickly and silicon oxide slowly. The silica released into the bath slows the oxide etching further and can reverse it. Let J be the net flux of silicon leaving the oxide, in mol m⁻² s⁻¹, positive for etching. Suppose that it depends on three quantities: the gross dissolution flux k_d, in mol m⁻² s⁻¹; a redeposition constant k_r, in m s⁻¹; and the dissolved silica concentration C_s in the liquid at the surface, in mol m⁻³.

The ratio k_d/k_r has the dimension of a concentration, so k_r C_s/k_d is a pure number. No independent second one can be formed from these three quantities, because C_s has the same dimension as k_d/k_r, while k_d and k_r are dimensionally independent of each other. Therefore

J = k_d F(x), x = k_r C_s/k_d.

If etching changes to deposition, it does so at a zero of F, that is, at a pure number times k_d/k_r. Dimensions give neither F nor that number. Two derivations now give F(x) = 1 − x, so that the number is one. Both assume a constant gross dissolution flux and silica units that return to the surface one at a time; whether a real bath meets these conditions has to be settled by measurement.

## First derivation: counting surface sites

Let N_s be the number of removable SiO₂ units per unit area of surface. Each leaves with probability k₁ per unit time. Dissolution is thus first order in occupied surface sites, and the gross flux is

k_d = k₁N_s/N_A,

where N_A is the Avogadro constant. Removing a unit uncovers another beneath it. If the roughness of the surface is steady, N_s stays constant while the film becomes thinner, and k_d is constant in time. At fixed temperature, acid content and water content, k₁ is constant too. "First order" therefore refers to surface sites; with respect to dissolved silica, the gross dissolution is of order zero.

Dissolved silica returns to the surface. If single dissolved units attach independently of one another, the number attaching per unit area and time is proportional to their concentration at the surface:

J_back = k_r C_s.

The net flux is what leaves minus what returns:

J = k_d − k_r C_s.

Taking k_d out as a factor gives J = k_d(1 − k_r C_s/k_d), which is the form required by dimensions with F(x) = 1 − x. Setting J = 0 gives the changeover concentration

C* = k_d/k_r,

and, with k_d = k_r C*,

J = k_r(C* − C_s).

The etch rate is the thickness lost per unit time. One mole of oxide occupies the volume v, so R = vJ. With R₀ = vk_d,

R = R₀(1 − C_s/C*).

For C_s < C* the oxide etches; for C_s > C* material is deposited. At C* dissolution has not stopped: both gross fluxes equal k_d and cancel. For C_s > C*, −R is the true growth rate only if the deposit has the same molar volume v as the oxide.

## Second derivation: equilibrium and reversible events

The second route does not assume that redeposition is proportional to concentration. Consider a closed, well-stirred volume V of acid in contact with an area A of oxide, and let n be the number of dissolved silica units. In the hydrolysis

SiO₂ (solid) + 2 H₂O ⇌ Si(OH)₄ (dissolved),

each event changes n by one. The solid and the water are abundant enough that neither changes appreciably as n varies.

First find the equilibrium probability P(n). Dissolved molecules that do not interact each contribute a factor proportional to V, since each can be anywhere in the liquid. Exchanging identical molecules gives no new state, hence a division by n!. Taking one unit from the solid and two molecules from the water costs the same free energy each time, which adds another constant factor per dissolved unit. Collecting the factors for one unit into m, which is proportional to V,

P(n) = e⁻ᵐ mⁿ/n!.

The prefactor makes the probabilities sum to one, because Σ mⁿ/n! = eᵐ. The mean of n is m, so the equilibrium solubility is C_eq = m/(N_A V).

Let W₊ be the rate of dissolution events, independent of n, and let W₋(n) be the rate of redeposition events when n units are dissolved. If redeposition is the exact reverse of dissolution, then at equilibrium the steps n → n+1 are as frequent as the steps n+1 → n:

W₊P(n) = W₋(n+1)P(n+1).

From the distribution, P(n)/P(n+1) = (n+1)/m. Hence

W₋(n+1) = W₊(n+1)/m, or W₋(n) = W₊n/m.

Redeposition has come out first order in dissolved silica. These rates belong to the individual events, so they also apply when n is far from its equilibrium value, provided that the surface and the rest of the liquid are unchanged.

Each dissolution event adds one to n and each redeposition event subtracts one. Averaging over many identical baths gives

d⟨n⟩/dt = W₊ − W₊⟨n⟩/m.

Dividing by N_A A turns the left side into the net flux J. With k_d = W₊/(N_A A), C = ⟨n⟩/(N_A V) and ⟨n⟩/m = C/C_eq,

J = k_d(1 − C/C_eq).

In this stirred bath C is also the surface concentration. The result is the earlier law with k_r = k_d/C_eq and C* = C_eq.

The averaged equation has an exponential solution that approaches m from either side. For a balance at 20 units and a loss constant of 0.1 per unit time, a bath starting with 5 units has after time 7 the mean

20 + (5 − 20)e^(−0.7) = 12.55.

The full equation for the probabilities gives the same value. It also keeps a mean of 20 at 20 and lowers a mean of 40 to 29.93.

## What each derivation assumes

Both assume a constant gross dissolution flux, which requires a steady population of sites and constant acid composition. They differ in how they treat the return flux.

The site count postulates that dissolved units attach singly and independently. It does not need redeposition to be the reverse of dissolution, and it treats k_d and k_r as separate parameters. Its C* is a kinetic balance point; the argument alone does not identify it with a solubility.

The equilibrium argument derives the linear return flux and identifies C* with the solubility of the oxide. It pays for this with stronger conditions: dilute, non-interacting monomers, events that change n by one, and a redeposition event that restores the same solid. The one-unit step is what makes the return linear. For reversible events that move two units at once, the same distribution gives W₋(n) = W₊n(n − 1)/m², which is second order. That silica is present as monomeric Si(OH)₄ in hot concentrated phosphoric acid is assumed here, not shown. If the deposit is a different form of silica, such as a hydrated one, the reverse event is not the one assumed, and the identification fails.

The order of redeposition matters. Suppose that dissolution still supplied a constant flux, but that the return needed two dissolved units at once. Then J = k_d − k₂C_s², the changeover would lie at C* = √(k_d/k₂), and

J = k_d(1 − C_s/C*)(1 + C_s/C*).

Close to C* the last factor is nearly 2, so J would fall to zero twice as steeply as in the first-order law with the same k_d and C*. If the dissolution flux is constant, a straight line of etch rate against surface silica content over a wide range therefore supports first-order redeposition. Over a short range near C* both laws look nearly straight, and a curved line can also mean that dissolution itself depends on silica.

## From the surface to the bath

What is usually known is the bulk concentration C_b. Represent the liquid near the wafer by a stagnant layer of thickness δ with diffusivity D. In steady state the silica leaving blanket oxide crosses this layer:

J = (D/δ)(C_s − C_b), so C_s = C_b + (δ/D)J.

Inserting this in the surface law gives

J = k_r(C* − C_b) − (k_rδ/D)J.

With B = k_rδ/D, collecting the terms in J yields

J = k_r(C* − C_b)/(1 + B).

The layer has brought in a further velocity, D/δ, and with it the second pure number B. For B ≪ 1 the surface reaction controls the rate. For B ≫ 1 the rate becomes (D/δ)(C* − C_b), which no longer contains k_r separately. In both limits the changeover remains at C_b = C*: at zero net flux there is no concentration difference across the layer.

This changes when nitride etches beside the oxide. Let a flat pattern have nitride area fraction f < 1, and let the nitride release silicon at the flux J_n. Assume that silica redeposits on oxide only, that J_n does not depend on silica content, and that the pitch is much smaller than δ, so that nearly the same C_s applies to the whole surface. The layer now carries the area-averaged release:

(D/δ)(C_s − C_b) = fJ_n + (1 − f)J.

Solving for C_s and inserting it in J = k_r(C* − C_s) gives

J = k_r(C* − C_b) − k_r(δ/D)fJ_n − (1 − f)BJ.

Moving the last term to the left and taking out k_r on the right,

[1 + (1 − f)B]J = k_r[C* − fJ_nδ/D − C_b].

Thus

J = K(C_x − C_b),
K = k_r/[1 + (1 − f)B],
C_x = C* − fJ_nδ/D.

The oxide still changes over when the silica at its surface reaches C*, but nitride holds the surface concentration above that of the bulk. The bulk concentration at changeover is therefore lower by fJ_nδ/D. For f = 0 the blanket result returns.

J is here the average over an oxide stripe. Diffusion calculations that resolve the stripes, for a scaled case with B = 2, f = 0.4 and no silica in the bulk, differ from the averaged flux by 3.0% of its value at pitch/δ = 0.2 and by 0.30% at 0.02. The error is first order in the pitch for this case. Near the changeover the relative error is larger, because the averaged flux itself goes to zero. Deep trenches are outside the model, because silica must also diffuse along the trench.

## Rates and selectivity in a numerical case

Take as round model parameters an intrinsic silica-free oxide rate R₀ = 0.20 nm/min, k_r = 2.10 × 10⁻⁸ m/s, a nitride rate R_n = 5.0 nm/min, δ = 50 µm, D = 5.0 × 10⁻¹⁰ m²/s and f = 0.5. The oxide density of 2200 kg/m³ gives v = 2.731 × 10⁻⁵ m³/mol. Then

k_d = R₀/v = (0.20 × 10⁻⁹/60)/(2.731 × 10⁻⁵) = 1.2205 × 10⁻⁷ mol m⁻² s⁻¹.

If each surface unit counts as a site, with a density of 7.86 nm⁻² estimated from the bulk density, then k₁ = 0.56 per minute. The changeover concentration at the surface is

C* = (1.2205 × 10⁻⁷)/(2.10 × 10⁻⁸) = 5.81 mol/m³.

Expressed as milligrams of silicon per kilogram of bath, for a bath density of 1600 kg/m³, this is 102.0 ppm.

For blanket oxide B = 0.0021, so the diffusion layer lowers the rate by only about 0.2%. The same layer matters more for the pattern, because nitride releases far more silicon than oxide does. Nitride, Si₃N₄, with a density of 3000 kg/m³ contains 6.4155 × 10⁴ mol/m³ of silicon. Multiplying this by R_n gives J_n = 5.346 × 10⁻⁶ mol m⁻² s⁻¹. With δ/D = 1.0 × 10⁵ s/m,

fJ_nδ/D = 0.5 × 5.346 × 10⁻⁶ × 1.0 × 10⁵ = 0.267 mol/m³,

or 4.7 ppm. The patterned oxide therefore changes over at C_x = 97.3 ppm in the bulk. Resolving stripes of 1 µm pitch gives the same value to this precision.

At 100 ppm, between the two changeover points, blanket oxide etches at 0.0040 nm/min while patterned oxide gains 0.0052 nm/min on average. In this model a blanket monitor wafer can thus show slow etching in a bath that deposits on the pattern. The window in which this happens has the width fJ_nδ/D and depends on the assumed layer: for δ = 20 µm it is 1.9 ppm, and the pattern still etches at 100 ppm.

The selectivity is the ratio of the nitride rate to the patterned oxide rate:

S = R_n/[vK(C_x − C_b)], for C_b < C_x.

It is 26 without dissolved silica, 147 at 80 ppm and 348 at 90 ppm. These values belong to the round parameters: changing C* by ±3% at fixed k_d moves the value at 90 ppm between 253 and 580. It diverges at C_x because its denominator passes through zero; the nitride rate has not changed. Beyond C_x the signed oxide rate is more useful than the ratio.

Solving for the silica content that gives a chosen selectivity,

C_b = C_x − R_n/(SvK).

For S = 1000 the oxide may lose 5.0/1000 = 0.005 nm/min, and the formula gives 94.8 ppm. This is less than 3 ppm below the changeover. High selectivity obtained in this way therefore leaves little room for drift. With 1 µm stripes resolved, the selectivity at this silica content is 995, or 0.5% below the target.

## Drift of the bath

Let a total wafer area A share the bath volume V, with nitride always exposed and no silica removed or acid replaced. Conservation of silicon gives

dC_b/dt = (A/V)[fJ_n + (1 − f)K(C_x − C_b)].

Here the layer is taken to adjust quickly to the bulk and to hold a small part of the liquid. Define

τ = V/[A(1 − f)K],
C_inf = C_x + fJ_n/[(1 − f)K].

The balance becomes dC_b/dt = (C_inf − C_b)/τ, and with C_b(0) = C₀ its solution is

C_b(t) = C_inf − (C_inf − C₀)e^(−t/τ).

The limit can be simplified. Since 1/K = 1/k_r + (1 − f)δ/D,

fJ_n/[(1 − f)K] = fJ_n/[(1 − f)k_r] + fJ_nδ/D.

The last term cancels the shift contained in C_x, leaving

C_inf = C* + fJ_n/[(1 − f)k_r].

In this formal steady state the oxide takes up all the silicon that the nitride releases. For f = 0 the limit is C*, and the bath merely saturates. For f > 0 it lies above C*, so a bath that starts below C_x must cross into deposition if nothing else removes silica. Setting C_b = C_x gives the crossing time

t_x = τ ln[(C_inf − C₀)/(C_inf − C_x)].

The net oxide loss h is the integral of vJ:

h(t) = vK[(C_x − C_inf)t + (C_inf − C₀)τ(1 − e^(−t/τ))].

Its derivative is positive before t_x and negative after it, so the loss is greatest at t_x.

For A = 5.0 m², V = 50 L and C₀ = 80 ppm, τ is 11 days and C_inf is about 4600 ppm. The latter is not a prediction: the model contains no nucleation of silica particles in the liquid, and the first-order law cannot be trusted so far above saturation. The early part of the solution does not require the bath to come near this limit.

For t ≪ τ, expanding the exponential to first order gives a steady rise,

C_b ≈ C₀ + gt, g = (C_inf − C₀)/τ.

The oxide flux then falls linearly, and

h ≈ vK[(C_x − C₀)t − gt²/2].

This parabola peaks at t_x ≈ (C_x − C₀)/g, with a height of half the initial rate times t_x, and returns to zero at 2t_x. With an initial rise of 0.2826 ppm/min,

t_x ≈ (97.33 − 80)/0.2826 ≈ 61.3 min.

The initial patterned oxide rate is 0.0339 nm/min, so the peak loss is about

½ × 0.0339 × 61.3 = 1.04 nm.

The exponential solution gives 61.4 min and 1.04 nm, with zero net loss at 123 min. By the time of the peak, 307 nm of nitride has been removed. The history above therefore belongs to one oxide surface that stays in the bath beside a thick nitride film; a wafer put in later sees only part of it. It also describes only the top of the oxide, because the receding nitride uncovers oxide sidewalls that the flat model leaves out.

A calculation that follows diffusion through the layer, with the layer counted as part of V and starting uniform at C₀, puts the changeover at 61.5 min, about 5 s later. If the layer instead started with its steady profile above a bulk at C₀, only the second part below, about 2.5 s, would remain. The delay has two parts. With flux q entering the layer, the linear profile stores an extra qδ²/(2D) per unit area, which the bulk receives late by δ²/(2D). In addition, while the whole profile rises at the rate g, the diffusion equation D d²C/dz² = g, with z measured from the wafer, gives

C_s − C_b = qδ/D − gδ²/(2D).

The surface therefore lags by a further δ²/(2D). The sum is δ²/D = 5 s, which accounts for the difference.

Zero net loss at 123 min does not mean that the original oxide has been restored. Some of it has dissolved and been replaced by deposit, whose density and structure this model assumes rather than predicts. If the deposit has the same molar volume as the oxide, average thickness alone cannot distinguish this history from one in which the oxide was never attacked. The numerical output below gives the remaining values.

Numbers as computed

```
Master equation: balance at 20.0 units; time 7, loss 0.1
  means from 5, 20, 40 units: [12.551 20.    29.932]
Scaled stripes, pitch/delta 0.2 and 0.02: relative errors [0.0301 0.003 ]
Oxide, nitride, bath density: 2200, 3000, 1600 kg/m3
Intrinsic oxide rate: 0.20 nm/min
Nitride rate: 5.0 nm/min
k_r: 2.10e-08 m/s; D: 5.0e-10 m2/s; delta: 50 um
Nitride fraction: 0.5; area: 5.0 m2; volume: 50 L
Oxide molar volume: 2.7311e-05 m3/mol
Si density in nitride: 6.4155e+04 mol/m3
Site density: 7.863 nm^-2
Site rate constant k_1: 0.561 per min
k_d: 1.2205e-07 mol/m2/s
J_n: 5.3462e-06 mol/m2/s
Conversion: 1 mol/m3 = 17.554 ppm Si
C_star: 5.8120 mol/m3 = 102.02 ppm Si
B = k_r*delta/D: 0.00210
K patterned: 2.09780e-08 m/s; blanket: 2.09560e-08 m/s
Changeover shift: 0.2673 mol/m3 = 4.69 ppm Si
C_x patterned: 5.5447 mol/m3 = 97.33 ppm Si
C_x from resolved 1 um stripes: 97.34 ppm Si
Bulk ppm Si | blanket nm/min | patterned nm/min | selectivity
    0 | +0.19958 | +0.19060 | 26.2
   40 | +0.12133 | +0.11227 | 44.5
   80 | +0.04308 | +0.03394 | 147.3
   90 | +0.02352 | +0.01435 | 348.3
  100 | +0.00396 | -0.00523 | deposition
  110 | -0.01561 | -0.02481 | deposition
Silica for selectivity 1000: 94.78 ppm Si
Selectivity there from resolved stripes: 995.0
Bath start: 80 ppm Si = 4.5574 mol/m3
Initial silica rise: 0.2826 ppm/min
tau: 11.03 days; formal C_inf: 4571 ppm Si
Changeover time: 61.43 min; transient model: 61.52 min
Nitride removed by then: 307.2 nm
Peak oxide loss: 1.0418 nm; transient model: 1.0448 nm
Net oxide loss back to zero at: 122.95 min
```
